# Bound Charge per Perovskite Surface Cell and Its Electrode Screening: a program that tests the result

```python
"""Bound charge on a ferroelectric surface and its screening by electrodes.

Result under test: a polarization P normal to the surface gives
N = P*a^2/e elementary charges per square surface cell of side a.
For P = 0.3 C/m^2 and a = 0.4 nm, N is about 0.3.

Symbols: c cell height, u displacement of charge Q*e in each cell,
lam Thomas-Fermi length, d film thickness, eps_f film permittivity,
t_ox and eps_ox thickness and permittivity of an electrode oxide,
sigma free screening charge per area on an electrode.
Material parameters are rough typical values; SI units internally.
"""
import numpy as np
from scipy.constants import e, epsilon_0 as eps0, hbar, m_e
from scipy.integrate import quad
from scipy.optimize import brentq

nm = 1e-9
MVcm = 1e8                 # one MV/cm in V/m
P = 0.3
a = 0.4 * nm
c = 0.4 * nm
area = a**2
N = P * area / e
assert abs(N - 0.3) < 0.005


# --- Surface charge counted from explicit charged planes ---
def top_charge(z, q, cut):
    """Charge above cut after smearing each plane over one cell height."""
    return np.sum(q * np.clip((z - cut) / c + 0.5, 0, 1))


def displaced_planes(Q, u, cells=40):
    base = (np.arange(cells) + 0.5) * c
    z = np.concatenate([base, base + u])
    q = np.concatenate([-Q * np.ones(cells), Q * np.ones(cells)])
    return z, q


for Q, u in [(4.0, 0.03 * nm), (4.0, -0.03 * nm), (7.0, 0.013 * nm)]:
    z, q = displaced_planes(Q, u)
    P_cell = Q * e * u / (area * c)
    for cut in (17.13 * c, 20.0 * c, 22.71 * c):
        assert abs(top_charge(z, q, cut) - P_cell * area / e) < 1e-9
    # Average microscopic field over one interior cell
    points = (20 + (np.arange(40000) + 0.5) / 40000) * c
    field = np.zeros_like(points)
    for zi, qi in zip(z, q):
        field += qi * e / area * np.sign(points - zi) / (2 * eps0)
    assert abs(field.mean() / (-P_cell / eps0) - 1) < 2e-3

u_example = 0.03 * nm
z_up, q_up = displaced_planes(4.0, u_example)
z_dn, q_dn = displaced_planes(4.0, -u_example)
count_up = top_charge(z_up, q_up, 20 * c)
count_dn = top_charge(z_dn, q_dn, 20 * c)
assert abs((count_up - count_dn) - 2 * N) < 0.005

# Undistorted crystal with alternating layers of charge +e and -e
layers = np.arange(80)
z_layer = layers * c / 2
q_layer = np.where(layers % 2 == 0, 1.0, -1.0)
end_minus = top_charge(z_layer, q_layer, 20.3 * c)
end_plus = top_charge(z_layer[:-1], q_layer[:-1], 20.3 * c)
assert abs(end_minus + 0.5) < 1e-9 and abs(end_plus - 0.5) < 1e-9

# --- Free-electron aluminium electrode ---
a_Al = 0.405 * nm
n_Al = 4 * 3 / a_Al**3


def fermi_energy(n):
    return hbar**2 * (3 * np.pi**2 * n)**(2 / 3) / (2 * m_e)


# Count plane-wave states in a periodic box and compare Fermi energies
R = 30.5
g = np.arange(-31, 32)
r2 = g[:, None, None]**2 + g[None, :, None]**2 + g[None, None, :]**2
electrons = 2 * np.count_nonzero(r2 <= R**2)
box = 10 * nm
EF_count = hbar**2 * (2 * np.pi * R / box)**2 / (2 * m_e)
assert abs(fermi_energy(electrons / box**3) / EF_count - 1) < 0.01

EF = fermi_energy(n_Al)
EF_V = EF / e
lam = np.sqrt(2 * eps0 * EF / (3 * n_Al * e**2))
shift = P / (n_Al * e)


def nonlinear_drop(charge, sign):
    """Size of surface potential; sign +1 gains electrons, -1 loses them."""
    target = (charge / eps0)**2 / 2

    def mismatch(v):
        integral = quad(lambda x: (1 + x / EF_V)**1.5 - 1, 0, sign * v,
                        epsabs=1e-13, epsrel=1e-10)[0]
        return e * n_Al / eps0 * integral / target - 1
    return brentq(mismatch, 1e-5, 0.9 * EF_V)


drop_linear = P * lam / eps0
drop_gain = nonlinear_drop(P, 1)
drop_loss = nonlinear_drop(P, -1)
for sign in (1, -1):
    small = nonlinear_drop(0.01 * P, sign)
    assert abs(small / (0.01 * drop_linear) - 1) < 0.002
assert abs(drop_gain / drop_linear - 1) < 0.05
assert abs(drop_loss / drop_linear - 1) < 0.05

# --- Shorted capacitor: formula against finite elements ---
d = 1000 * nm
eps_f = 100.0
t_ox = 2 * nm
eps_ox = 9.0


def shorted_formula(t):
    sigma = P / (1 + eps_f * (2 * lam + t / eps_ox) / d)
    return sigma, -(P - sigma) / (eps0 * eps_f)


def shorted_numeric(t):
    """Linear finite elements for metal, film, optional oxide, metal."""
    m = 500
    h_metal = 14 * lam / m
    # Each element: length, permittivity, inverse length squared, P
    elements = [(h_metal, 1.0, 1 / lam**2, 0.0)] * m
    elements += [(d / 10, eps_f, 0.0, P)] * 10
    if t > 0:
        elements += [(t / 5, eps_ox, 0.0, 0.0)] * 5
    elements += [(h_metal, 1.0, 1 / lam**2, 0.0)] * m
    size = len(elements) + 1
    K = np.zeros((size, size))
    b = np.zeros(size)
    for j, (h, eps, k2, pol) in enumerate(elements):
        K[j:j + 2, j:j + 2] += eps / h * np.array([[1, -1], [-1, 1]])
        K[j:j + 2, j:j + 2] += k2 * h / 6 * np.array([[2, 1], [1, 2]])
        b[j] -= pol / eps0
        b[j + 1] += pol / eps0
    phi = np.zeros(size)
    phi[1:-1] = np.linalg.solve(K[1:-1, 1:-1], b[1:-1])
    film_field = -(phi[m + 10] - phi[m]) / d
    right = phi[-(m + 1):]
    integral = h_metal * (right.sum() - 0.5 * (right[0] + right[-1]))
    free_charge = -eps0 / lam**2 * integral
    return -free_charge, film_field


for thickness in (0.0, t_ox):
    s_formula, E_formula = shorted_formula(thickness)
    s_numeric, E_numeric = shorted_numeric(thickness)
    assert abs(s_numeric / s_formula - 1) < 1e-3
    assert abs(E_numeric / E_formula - 1) < 1e-3

sigma_bare, E_bare = shorted_formula(0.0)
sigma_ox, E_ox_film = shorted_formula(t_ox)
E_in_oxide = sigma_ox / (eps0 * eps_ox)

# --- Rough comparison values and remaining corrections ---
coercive = 0.05 * MVcm
film_breakdown = 1.0 * MVcm
oxide_breakdown = 10.0 * MVcm
pyro = 2e-4                # size, C/(m^2 K)
delta_T = 30.0
P_rough = 0.26
E_held = P / eps0
E_linear = P / (eps0 * eps_f)
assert E_linear > film_breakdown
assert abs(E_bare) < coercive < abs(E_ox_film)
assert E_in_oxide > oxide_breakdown

print(f"Polarization: {P:.2f} C/m^2 = {P * 100:.0f} uC/cm2")
print(f"Surface cell side: {a / nm:.2f} nm")
print(f"Cell height: {c / nm:.2f} nm")
print(f"Surface cell area: {area / nm**2:.2f} nm^2")
print(f"Elementary charge: {e:.4e} C")
print(f"Bound charge per cell: {P * area:.2e} C")
print(f"Bound charge per cell: {N:.4f} e")
print(f"Bound charge density: {P / e * nm**2:.3f} e/nm^2")
print(f"Bound charge density: {P / e / 1e4:.2e} e/cm2")
print(f"Reversal charge: {2 * P * 100:.0f} uC/cm2")
print(f"Reversal charge per cell: {2 * N:.3f} e")
print(f"Plane model, displacement of 4 e: {u_example / nm:.3f} nm")
print(f"Plane model, counted top charge: {count_up:.4f} e/cell")
print(f"Plane model, reversed top charge: {count_dn:.4f} e/cell")
print(f"Charged layers, minus end: {end_minus:.2f} e/cell")
print(f"Charged layers, plus end: {end_plus:.2f} e/cell")
print(f"Unscreened field size, P held: {E_held / MVcm:.0f} MV/cm")
print(f"Film permittivity (rough): {eps_f:.0f}")
print(f"Unscreened field size, linear: {E_linear / MVcm:.2f} MV/cm")
print(f"Film breakdown (rough): {film_breakdown / MVcm:.0f} MV/cm")
print(f"Al lattice constant (rough): {a_Al / nm:.3f} nm")
print(f"Al electron density: {n_Al * nm**3:.0f} per nm^3")
print(f"Al Fermi energy, free electrons: {EF_V:.1f} eV")
print(f"Al electron-sea shift: {shift / nm:.4f} nm")
print(f"Al Thomas-Fermi length: {lam / nm:.4f} nm")
print(f"Drop per electrode, linear: {drop_linear:.2f} V")
print(f"Drop, electrons gained: {drop_gain:.2f} V")
print(f"Drop, electrons lost: {drop_loss:.2f} V")
print(f"Film thickness: {d / nm:.0f} nm")
print(f"Bare Al screening charge: {sigma_bare * area / e:.4f} e/cell")
print(f"Bare Al missing charge: {100 * (1 - sigma_bare / P):.2f} %")
print(f"Bare Al film field: {E_bare / MVcm:.4f} MV/cm")
print(f"Coercive field (rough): {coercive / MVcm:.2f} MV/cm")
print(f"Oxide thickness: {t_ox / nm:.0f} nm")
print(f"Oxide permittivity (rough): {eps_ox:.0f}")
print(f"With oxide, screening charge: {sigma_ox * area / e:.4f} e/cell")
print(f"With oxide, missing charge: {100 * (1 - sigma_ox / P):.2f} %")
print(f"With oxide, film field: {E_ox_film / MVcm:.3f} MV/cm")
print(f"Field inside oxide: {E_in_oxide / MVcm:.1f} MV/cm")
print(f"Voltage across oxide: {E_in_oxide * t_ox:.1f} V")
print(f"Oxide breakdown (rough): {oxide_breakdown / MVcm:.0f} MV/cm")
print(f"Pyroelectric size (rough): {pyro * 1e6:.0f} uC/(m^2 K)")
print(f"Temperature change: {delta_T:.0f} K")
print(f"Thermal change size: {pyro * delta_T * area / e:.4f} e/cell")
print(f"Rough BaTiO3 polarization: {P_rough:.2f} C/m^2")
print(f"Charge for that polarization: {P_rough * area / e:.3f} e/cell")
print("all good")
```

Running it gives:

```
Polarization: 0.30 C/m^2 = 30 uC/cm2
Surface cell side: 0.40 nm
Cell height: 0.40 nm
Surface cell area: 0.16 nm^2
Elementary charge: 1.6022e-19 C
Bound charge per cell: 4.80e-20 C
Bound charge per cell: 0.2996 e
Bound charge density: 1.872 e/nm^2
Bound charge density: 1.87e+14 e/cm2
Reversal charge: 60 uC/cm2
Reversal charge per cell: 0.599 e
Plane model, displacement of 4 e: 0.030 nm
Plane model, counted top charge: 0.3000 e/cell
Plane model, reversed top charge: -0.3000 e/cell
Charged layers, minus end: -0.50 e/cell
Charged layers, plus end: 0.50 e/cell
Unscreened field size, P held: 339 MV/cm
Film permittivity (rough): 100
Unscreened field size, linear: 3.39 MV/cm
Film breakdown (rough): 1 MV/cm
Al lattice constant (rough): 0.405 nm
Al electron density: 181 per nm^3
Al Fermi energy, free electrons: 11.7 eV
Al electron-sea shift: 0.0104 nm
Al Thomas-Fermi length: 0.0487 nm
Drop per electrode, linear: 1.65 V
Drop, electrons gained: 1.63 V
Drop, electrons lost: 1.67 V
Film thickness: 1000 nm
Bare Al screening charge: 0.2967 e/cell
Bare Al missing charge: 0.97 %
Bare Al film field: -0.0327 MV/cm
Coercive field (rough): 0.05 MV/cm
Oxide thickness: 2 nm
Oxide permittivity (rough): 9
With oxide, screening charge: 0.2903 e/cell
With oxide, missing charge: 3.10 %
With oxide, film field: -0.105 MV/cm
Field inside oxide: 36.5 MV/cm
Voltage across oxide: 7.3 V
Oxide breakdown (rough): 10 MV/cm
Pyroelectric size (rough): 200 uC/(m^2 K)
Temperature change: 30 K
Thermal change size: 0.0060 e/cell
Rough BaTiO3 polarization: 0.26 C/m^2
Charge for that polarization: 0.260 e/cell
all good
```
